# Random adsorbate placement on a square lattice: exclusion, jamming and saturation: a program that tests the result

```python
# Random sequential adsorption (RSA) with nearest-neighbour exclusion.
# Result under test: a list of available sites reproduces the arrival process
# exactly, and on the periodic square lattice it jams at coverage near 0.364.
# Symbols: k = arrival rate per site, kt = reduced time, y = 1 - exp(-kt),
# coverage = filled sites / all sites, A = number of available sites,
# histories[n] = ways to grow one cell by n successive neighbouring cells.
# Independent road: coverage(y) = sum (-1)^n histories[n] y^(n+1)/(n+1)!,
# resummed by Pade approximants and compared with the simulation.
import math
import random
from collections import Counter
from fractions import Fraction
from functools import lru_cache
from itertools import permutations
import numpy as np
from scipy import constants as const
from scipy.interpolate import pade

random.seed(20240)
clock = np.random.default_rng(77)
NEAREST = [(1, 0), (-1, 0), (0, 1), (0, -1)]
DIAGONAL = [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def lattice(size, offsets, periodic=True):
    """For each site: the site itself followed by the sites it excludes."""
    closed = []
    for x in range(size):
        for y in range(size):
            group = [x * size + y]
            for dx, dy in offsets:
                u, v = x + dx, y + dy
                if periodic:
                    u, v = u % size, v % size
                if 0 <= u < size and 0 <= v < size:
                    group.append(u * size + v)
            closed.append(tuple(group))
    return closed


def jam(closed, start=None):
    """List algorithm: returns filled sites and A before each adsorption."""
    sites = list(range(len(closed))) if start is None else list(start)
    where = [-1] * len(closed)
    for i, s in enumerate(sites):
        where[s] = i
    filled, available = [], []
    draw = random.random
    while sites:
        m = len(sites)
        available.append(m)
        s = sites[int(draw() * m)]
        filled.append(s)
        for b in closed[s]:
            i = where[b]
            if i >= 0:
                last = sites.pop()
                if last != b:
                    sites[i] = last
                    where[last] = i
                where[b] = -1
    return filled, available


def jam_by_rejection(closed):
    """Definition of the process: arrivals anywhere, blocked ones rejected."""
    n = len(closed)
    blocked = [False] * n
    free, attempts, count = n, 0, 0
    while free:
        attempts += 1
        s = int(random.random() * n)
        if not blocked[s]:
            count += 1
            for b in closed[s]:
                if not blocked[b]:
                    blocked[b] = True
                    free -= 1
    return count, attempts


def check_jammed(filled, size):
    grid = np.zeros(size * size, dtype=bool)
    grid[filled] = True
    grid = grid.reshape(size, size)
    near = np.zeros_like(grid)
    for axis in (0, 1):
        for shift in (1, -1):
            near |= np.roll(grid, shift, axis)
    assert grid.sum() == len(filled)
    assert not (grid & near).any() and (grid | near).all()


def site_masks(closed):
    return [sum(1 << b for b in group) for group in closed]


def list_distribution(closed):
    """Exact distribution of the jammed count for uniform list draws."""
    masks = site_masks(closed)

    @lru_cache(maxsize=None)
    def tail(avail):
        if avail == 0:
            return ((0, Fraction(1)),)
        members = [s for s in range(len(masks)) if avail >> s & 1]
        total = Counter()
        for s in members:
            for count, prob in tail(avail & ~masks[s]):
                total[count + 1] += prob / len(members)
        return tuple(sorted(total.items()))
    return dict(tail((1 << len(masks)) - 1))


# --- exact equivalence of list draws and arrival orders on an open patch ---
patch = lattice(3, NEAREST, periodic=False)
patch_masks = site_masks(patch)
tally = Counter()
for order in permutations(range(9)):
    blocked = count = 0
    for s in order:
        if not blocked >> s & 1:
            blocked |= patch_masks[s]
            count += 1
    tally[count] += 1
by_orders = {c: Fraction(w, math.factorial(9)) for c, w in tally.items()}
by_list = list_distribution(patch)
assert by_orders == by_list and len(by_list) > 1
patch_mean = sum(c * p for c, p in by_list.items())

# --- the running code against the exact mean on a 4 x 4 torus ---
torus4 = lattice(4, NEAREST)
exact4 = float(sum(c * p for c, p in list_distribution(torus4).items())) / 16
runs4 = np.array([len(jam(torus4)[0]) for _ in range(20000)]) / 16
error4 = runs4.std(ddof=1) / math.sqrt(len(runs4))
assert abs(runs4.mean() - exact4) < 5 * error4

# --- chain: the growth count 2^n sums to (1 - exp(-2))/2 ---
n_ring = 40000
ring = [(i, (i + 1) % n_ring, (i - 1) % n_ring) for i in range(n_ring)]
ring_cov = np.mean([len(jam(ring)[0]) / n_ring for _ in range(10)])
ring_formula = (1 - math.exp(-2)) / 2
assert abs(ring_cov - ring_formula) < 1.2e-3   # over five standard errors

# --- cost of rejection and size effect at L = 20 ---
torus20 = lattice(20, NEAREST)
cov20, predicted = [], []
for _ in range(2000):
    filled, available = jam(torus20)
    cov20.append(len(filled) / 400)
    predicted.append(np.sum(400 / np.array(available)))
naive = np.array([jam_by_rejection(torus20) for _ in range(600)], float)
cov20, predicted = np.array(cov20), np.array(predicted)


def standard_error(values):
    return np.std(values, ddof=1) / math.sqrt(len(values))


assert abs(naive[:, 1].mean() - predicted.mean()) < 5 * math.hypot(
    standard_error(naive[:, 1]), standard_error(predicted))
assert abs(naive[:, 0].mean() / 400 - cov20.mean()) < 5 * math.hypot(
    standard_error(naive[:, 0] / 400), standard_error(cov20))

# --- main simulation ---
L, RUNS = 200, 100
N = L * L
torus = lattice(L, NEAREST)
times_grid = np.linspace(0, 8, 161)
curve = np.zeros_like(times_grid)
coverages, attempts_site, late_removed, first_removed = [], [], [], []
for run in range(RUNS):
    filled, available = jam(torus)
    if run == 0:
        check_jammed(filled, L)
    available = np.array(available)
    times = np.cumsum(clock.exponential(size=len(available)) / available)
    curve += np.searchsorted(times, times_grid, side="right") / N / RUNS
    removed = available - np.append(available[1:], 0)
    late_removed.extend(removed[times > 4])
    first_removed.append(removed[times < 0.01].mean())
    coverages.append(len(filled) / N)
    attempts_site.append(np.sum(1 / available))
jam_cov, jam_err = np.mean(coverages), standard_error(coverages)
assert abs(jam_cov - 0.364) < 6e-4
assert abs(jam_cov - cov20.mean()) < 5 * math.hypot(
    jam_err, standard_error(cov20))
late_mean = np.mean(late_removed)
assert late_mean < 1.1 and np.mean(first_removed) > 4.5

# --- growth histories of connected clusters, stored up to translation ---
STEPS = (64, -64, 1, -1)          # a cell (x, y) is coded as 64 x + y
clusters = {frozenset([0]): 1}
histories = [1]
for n in range(1, 11):
    grown = {}
    total = 0
    for cells, weight in clusters.items():
        border = {c + d for c in cells for d in STEPS} - cells
        total += weight * len(border)
        if n < 10:
            for s in border:
                new = cells | {s}
                if s < 0:
                    new = frozenset(c - s for c in new)
                grown[new] = grown.get(new, 0) + weight
    histories.append(total)
    clusters = grown
cov_series = [(-1) ** n * a / math.factorial(n + 1)
              for n, a in enumerate(histories)]
rate_series = [(-1) ** n * a / math.factorial(n)
               for n, a in enumerate(histories)]


def resum(series, order, y):
    top, bottom = pade(series[:2 * order + 1], order)
    return float(top(y) / bottom(y))


jam_pade = {m: resum(cov_series, m, 1.0) for m in (3, 4, 5)}
assert abs(jam_pade[5] - jam_cov) < 1e-3   # size of the Pade scatter
y_one = 1 - math.exp(-1)
cov_one_series = y_one * resum(cov_series, 5, y_one)
cov_one = np.interp(1.0, times_grid, curve)
assert abs(cov_one - cov_one_series) < 8e-4
tail_series = resum(rate_series, 5, 1.0)
tail_sim = (jam_cov - np.interp(4.0, times_grid, curve)) * math.exp(4)
assert abs(tail_sim / tail_series - 1) < 0.10  # finite time, Pade scatter
kt99 = np.interp(0.99 * jam_cov, curve, times_grid)
kt99_tail = math.log(tail_series / (0.01 * jam_cov))
assert abs(kt99 - kt99_tail) < 0.15
kt99_langmuir = jam_cov * math.log(100)  # same initial rate and saturation

# --- worked example: hafnium precursor pulse, rough typical values ---
T, p_torr, spacing, sticking = 523.0, 0.1, 0.40, 0.01
film_density, pulse, attempt_freq = 9.5, 0.1, 1e13
mass_u = 178.49 + 4 * (14.007 + 2 * 12.011 + 6 * 1.008)
oxide_molar = 178.49 + 2 * 15.999
pressure = p_torr * const.torr
kT = const.k * T
flux = pressure / math.sqrt(2 * math.pi * mass_u * const.atomic_mass * kT)
flux_nm = flux * 1e-18
k_rate = sticking * flux_nm * spacing ** 2
t99 = kt99 / k_rate
hf_area = jam_cov / spacing ** 2
hf_volume = film_density / oxide_molar * const.N_A * 1e-21
growth = hf_area / hf_volume

# --- neglected effects ---
wide = lattice(L, NEAREST + DIAGONAL)
wide_cov = np.mean([len(jam(wide)[0]) / N for _ in range(10)])
missing_cov = np.mean([len(jam(torus, random.sample(range(N), N * 4 // 5))[0])
                       / N for _ in range(10)])
assert wide_cov < jam_cov and missing_cov < jam_cov


def hop_and_refill(closed, start, attempts_each):
    """Random hops to allowed neighbours; opened sites fill at once."""
    molecules = list(start)
    full = [False] * len(closed)
    for s in molecules:
        full[s] = True
    for _ in range(attempts_each * len(start)):
        i = int(random.random() * len(molecules))
        s = molecules[i]
        target = closed[s][1 + int(random.random() * 4)]
        if any(full[b] for b in closed[target] if b != s):
            continue
        full[s], full[target] = False, True
        molecules[i] = target
        opened = list(closed[s])
        random.shuffle(opened)
        for c in opened:
            if not any(full[b] for b in closed[c]):
                full[c] = True
                molecules.append(c)
    return molecules


start_state = jam(torus)[0]
hop_cov = {}
for each in (1, 10):
    final_state = hop_and_refill(torus, start_state, each)
    check_jammed(final_state, L)
    hop_cov[each] = len(final_state) / N
assert len(start_state) / N < hop_cov[1] < hop_cov[10] < 0.5
kT_eV = kT / const.e
rare_barrier = kT_eV * math.log(attempt_freq * pulse / 0.01)
events_12 = attempt_freq * pulse * math.exp(-1.2 / kT_eV)
gas_column = pressure / kT * 0.01 * 1e-18

print("open 3x3 patch, exact mean filled sites:", patch_mean,
      f"= {float(patch_mean):.5f}")
print("open 3x3 patch, exact count probabilities:",
      ", ".join(f"{c}: {p}" for c, p in sorted(by_list.items())))
print(f"4x4 torus coverage: exact {exact4:.5f}, "
      f"simulated {runs4.mean():.5f} +- {error4:.5f}")
print(f"chain coverage: formula {ring_formula:.5f}, simulated {ring_cov:.5f}")
print(f"L=20 coverage (2000 runs): {cov20.mean():.5f} "
      f"+- {standard_error(cov20):.5f}")
print(f"L=20 attempts to jam: from list {predicted.mean():.0f}, "
      f"by rejection {naive[:, 1].mean():.0f} "
      f"+- {standard_error(naive[:, 1]):.0f}")
print(f"main lattice: L = {L}, sites = {N}, runs = {RUNS}")
print(f"jamming coverage: {jam_cov:.5f} +- {jam_err:.5f} (standard error)")
print(f"run-to-run standard deviation: {np.std(coverages, ddof=1):.5f}")
print(f"rejection attempts per site to jam: {np.mean(attempts_site):.2f}")
print(f"entries removed per adsorption, kt < 0.01: "
      f"{np.mean(first_removed):.3f}")
print(f"entries removed per adsorption, kt > 4: {late_mean:.3f}")
print("growth histories n=0..10:", *histories)
for m, value in jam_pade.items():
    print(f"Pade [{m}/{m}] jamming coverage: {value:.5f}")
print(f"coverage at kt=1: simulated {cov_one:.5f}, "
      f"series {cov_one_series:.5f}")
print(f"tail amplitude G(1): simulated at kt=4 {tail_sim:.4f}, "
      f"series {tail_series:.4f}")
print(f"kt to 99% of saturation: simulated {kt99:.3f}, "
      f"tail formula {kt99_tail:.3f}, Langmuir {kt99_langmuir:.3f}")
print(f"inputs: T = {T:.0f} K, p = {p_torr} Torr, spacing = {spacing:.2f} nm")
print(f"inputs: sticking = {sticking}, film density = {film_density} g/cm3")
print(f"precursor molar mass: {mass_u:.1f} g/mol")
print(f"impingement flux: {flux_nm:.3e} per nm2 per s")
print(f"rate k per site: {k_rate:.1f} per s")
print(f"time to 99% of saturation: {t99 * 1e3:.1f} ms")
print(f"exposure to 99% of saturation: {p_torr * t99:.2e} Torr s")
print(f"site density: {1 / spacing ** 2:.2f} per nm2")
print(f"Hf areal density at jamming: {hf_area:.3f} per nm2")
print(f"Hf density in film: {hf_volume:.2f} per nm3")
print(f"growth per cycle: {growth:.4f} nm = {growth * 10:.3f} angstrom")
print(f"diagonal sites also excluded: coverage {wide_cov:.4f}, "
      f"growth {growth * wide_cov / jam_cov:.4f} nm")
print(f"20% of sites missing: coverage {missing_cov:.4f}, "
      f"growth {growth * missing_cov / jam_cov:.4f} nm")
for each, value in hop_cov.items():
    print(f"{each} hop attempts per molecule, refilled: coverage {value:.4f}, "
          f"growth {growth * value / jam_cov:.4f} nm")
print(f"thermal energy kT: {kT_eV:.5f} eV")
print(f"inputs: pulse = {pulse} s, attempt frequency = {attempt_freq:.0e} /s")
print(f"barrier for 0.01 events per molecule per pulse: {rare_barrier:.3f} eV")
print(f"events per molecule per pulse at 1.2 eV: {events_12:.2f}")
print(f"molecules in 1 cm gas layer: {gas_column:.1f} per nm2; "
      f"adsorbed/gas ratio {hf_area / gas_column:.3f}")
print("every check passed")
```

Output:

```
open 3x3 patch, exact mean filled sites: 533/135 = 3.94815
open 3x3 patch, exact count probabilities: 3: 19/45, 4: 28/135, 5: 10/27
4x4 torus coverage: exact 0.38561, simulated 0.38428 +- 0.00074
chain coverage: formula 0.43233, simulated 0.43196
L=20 coverage (2000 runs): 0.36391 +- 0.00027
L=20 attempts to jam: from list 1934, by rejection 1952 +- 22
main lattice: L = 200, sites = 40000, runs = 100
jamming coverage: 0.36430 +- 0.00014 (standard error)
run-to-run standard deviation: 0.00135
rejection attempts per site to jam: 9.43
entries removed per adsorption, kt < 0.01: 4.942
entries removed per adsorption, kt > 4: 1.006
growth histories n=0..10: 1 4 24 176 1504 14560 156768 1852512 23783264 329070176 4874845920
Pade [3/3] jamming coverage: 0.36370
Pade [4/4] jamming coverage: 0.36400
Pade [5/5] jamming coverage: 0.36413
coverage at kt=1: simulated 0.29021, series 0.29026
tail amplitude G(1): simulated at kt=4 0.1754, series 0.1764
kt to 99% of saturation: simulated 3.875, tail formula 3.880, Langmuir 1.678
inputs: T = 523 K, p = 0.1 Torr, spacing = 0.40 nm
inputs: sticking = 0.01, film density = 9.5 g/cm3
precursor molar mass: 354.8 g/mol
impingement flux: 8.155e+04 per nm2 per s
rate k per site: 130.5 per s
time to 99% of saturation: 29.7 ms
exposure to 99% of saturation: 2.97e-03 Torr s
site density: 6.25 per nm2
Hf areal density at jamming: 2.277 per nm2
Hf density in film: 27.18 per nm3
growth per cycle: 0.0838 nm = 0.838 angstrom
diagonal sites also excluded: coverage 0.1871, growth 0.0430 nm
20% of sites missing: coverage 0.3268, growth 0.0751 nm
1 hop attempts per molecule, refilled: coverage 0.3860, growth 0.0888 nm
10 hop attempts per molecule, refilled: coverage 0.4373, growth 0.1006 nm
thermal energy kT: 0.04507 eV
inputs: pulse = 0.1 s, attempt frequency = 1e+13 /s
barrier for 0.01 events per molecule per pulse: 1.453 eV
events per molecule per pulse at 1.2 eV: 2.73
molecules in 1 cm gas layer: 18.5 per nm2; adsorbed/gas ratio 0.123
every check passed
```
